# Why a Counterpoise-Corrected Interaction Energy Is Not an Adduct Dissociation Energy: verification in Python

```python
"""Result under test, for an adduct AB dissociating into relaxed A and B:
    De_CP = -Eint_CP - Edef        D0 = De_CP - dZPE
Eint_CP: counterpoise-corrected interaction energy at the adduct geometry
Edef:    energy to deform the free fragments to their shapes in the adduct
dZPE:    zero-point energy of AB minus that of A and B
delta:   basis-set superposition error, positive when ghosts lower energies
Example: H3N-BH3. Internal work in atomic units, output in kJ/mol.
Geometries and frequencies: HF/6-31G(d) with spherical d functions;
correlation: frozen-core MP2 in the def2-TZVP basis without f functions, called TZ(-f) in the output.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"           # must precede the numpy import
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, mp, hessian, lib

lib.num_threads(1)
HARTREE = const.value("Hartree energy")
KJ = HARTREE * const.N_A / 1000
ANG = const.value("Bohr radius") * 1e10
AMU = const.atomic_mass / const.m_e
WAVENUMBER = const.value("hartree-inverse meter relationship") / 100
KB = const.k / HARTREE
EV = const.e * const.N_A / 1000          # kJ/mol in one eV
BORANE = ["B", "H", "H", "H"]
AMMONIA = ["N", "H", "H", "H"]
ADDUCT = BORANE + AMMONIA
GHOST_B = ["ghost-" + s for s in BORANE]
GHOST_N = ["ghost-" + s for s in AMMONIA]
SMALL = "6-31g*"
LARGE = {}
for element in ("B", "N", "H"):
    shells = [s for s in gto.basis.load("def2-tzvp", element) if s[0] < 3]
    LARGE[element] = LARGE["ghost-" + element] = shells


def umbrella(r, angle, sign, height, turn):
    """XH3 with threefold axis z; angle is measured from the dative bond."""
    phi = turn + 2 * np.pi * np.arange(3) / 3
    hydrogens = np.column_stack([r * np.sin(angle) * np.cos(phi),
                                 r * np.sin(angle) * np.sin(phi),
                                 np.full(3, height + sign * r * np.cos(angle))])
    return np.vstack([[0, 0, height], hydrogens])


def borane_xyz(p):
    return umbrella(p[0], p[1], 1, 0.0, 0.0)


def ammonia_xyz(p, height=0.0):
    return umbrella(p[0], p[1], -1, height, np.pi / 3)


def adduct_xyz(p):
    return np.vstack([borane_xyz(p[1:3]), ammonia_xyz(p[3:5], p[0])])


def run_hf(symbols, xyz, basis=SMALL, guess=None, eri=None):
    mol = gto.M(atom=[(s, tuple(x)) for s, x in zip(symbols, xyz)],
                unit="Bohr", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
    mf.max_cycle = 100
    if eri is not None:
        mf._eri = eri                    # same basis functions, same integrals
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def gradient(mf):
    """Energy gradient, hartree/bohr."""
    return mf.nuc_grad_method().kernel()


def relax(symbols, builder, start, stiffness):
    """Quasi-Newton search in symmetry coordinates; one gradient per step."""
    p = np.array(start, float)
    scale = 1 / np.sqrt(np.array(stiffness))
    inverse = np.eye(len(p))

    def evaluate(p, guess):
        mf = run_hf(symbols, builder(p), guess=guess)
        g = gradient(mf)
        slope = [np.sum(g * (builder(p + e) - builder(p - e))) / 2e-5
                 for e in 1e-5 * np.eye(len(p))]
        return mf, g, scale * np.array(slope)

    mf, g, slope = evaluate(p, None)
    for _ in range(20):
        if np.max(np.abs(slope)) < 5e-5:
            break
        step = -inverse @ slope
        step *= min(1, 0.3 / np.linalg.norm(step))
        p = p + scale * step
        mf, g, new = evaluate(p, mf.make_rdm1())
        change, slope = new - slope, new
        overlap = step @ change
        if overlap > 0:
            left = np.eye(len(p)) - np.outer(step, change) / overlap
            inverse = left @ inverse @ left.T + np.outer(step, step) / overlap
    assert np.max(np.abs(g)) < 1e-4
    return p, mf


def vibrations(mf):
    """Harmonic energies (hartree) and Cartesian mode vectors."""
    n = mf.mol.natm
    hess = mf.Hessian().kernel().transpose(0, 2, 1, 3).reshape(3 * n, 3 * n)
    root_m = np.repeat(np.sqrt(mf.mol.atom_mass_list(isotope_avg=True) * AMU), 3)
    eig, vec = np.linalg.eigh(hess / np.outer(root_m, root_m))
    order = np.argsort(np.abs(eig))
    outer, inner = order[:6], np.sort(order[6:])
    assert np.max(np.sqrt(np.abs(eig[outer]))) * WAVENUMBER < 50
    assert np.min(eig[inner]) > (100 / WAVENUMBER) ** 2
    return np.sqrt(eig[inner]), vec[:, inner] / root_m[:, None]


# Relaxed adduct; then each fragment is released from its adduct shape
guess_shape = [1.69 / ANG, 1.21 / ANG, np.radians(104.5),
               1.00 / ANG, np.radians(110.5)]
bound, mf_ab = relax(ADDUCT, adduct_xyz, guess_shape, [0.12, 0.7, 0.8, 1.4, 0.8])
free_b, mf_b = relax(BORANE, borane_xyz, bound[1:3], [0.7, 0.7])
free_n, mf_n = relax(AMMONIA, ammonia_xyz, bound[3:5], [1.4, 0.6])
xyz_ab = adduct_xyz(bound)


def ledger(basis, correlated, known=None):
    """Energy pieces in kJ/mol: HF first, then MP2 if correlated.
    known: converged HF runs of relaxed adduct, borane and ammonia."""
    def energies(mf, ncore):
        if not correlated:
            return np.array([mf.e_tot])
        corr = mp.MP2(mf, frozen=ncore).kernel(with_t2=False)[0]
        return np.array([mf.e_tot, mf.e_tot + corr])

    if known is None:
        known = (run_hf(ADDUCT, xyz_ab, basis),
                 run_hf(BORANE, borane_xyz(free_b), basis),
                 run_hf(AMMONIA, ammonia_xyz(free_n), basis))
    eri = known[0]._eri
    whole, b_free, n_free = (energies(m, c) for m, c in zip(known, (2, 1, 1)))
    b_full = energies(run_hf(BORANE + GHOST_N, xyz_ab, basis, eri=eri), 1)
    n_full = energies(run_hf(GHOST_B + AMMONIA, xyz_ab, basis, eri=eri), 1)
    b_own = energies(run_hf(BORANE, xyz_ab[:4], basis), 1)
    n_own = energies(run_hf(AMMONIA, xyz_ab[4:], basis), 1)
    out = {"int": whole - b_full - n_full,
           "delta": b_own + n_own - b_full - n_full,
           "def_b": b_own - b_free, "def_n": n_own - n_free}
    out = {key: KJ * val for key, val in out.items()}
    out["def"] = out["def_b"] + out["def_n"]
    out["De"] = -out["int"] - out["def"]
    return out


small = ledger(SMALL, False, (mf_ab, mf_b, mf_n))
large = ledger(LARGE, True)
e_int, delta, e_def, de = (small[k][0] for k in ("int", "delta", "def", "De"))
assert small["def_b"][0] > 0 and small["def_n"][0] > 0 and delta > 0
assert e_def > delta
assert large["delta"][0] < delta          # better basis, smaller HF error
assert abs(large["def"][0] / e_def - 1) < 0.10   # deformation is physical

# Pull the real supermolecule apart, first rigidly, then with relaxed fragments
FAR = 200.0
rigid = run_hf(ADDUCT, adduct_xyz([FAR, *bound[1:]])).e_tot
relaxed = run_hf(ADDUCT, adduct_xyz([FAR, *free_b, *free_n])).e_tot
pull_rigid = KJ * (rigid - mf_ab.e_tot)
pull_relaxed = KJ * (relaxed - mf_ab.e_tot)
assert abs(pull_rigid - (-e_int + delta)) < 0.01
assert abs(pull_relaxed - (de + delta)) < 0.01

# Borane deformation as mechanical work, from forces only
start, end = borane_xyz(free_b), xyz_ab[:4]
nodes, weights = np.polynomial.legendre.leggauss(4)
work = KJ * sum(0.5 * w * np.sum((end - start) * gradient(
    run_hf(BORANE, start + 0.5 * (x + 1) * (end - start))))
    for x, w in zip(nodes, weights))
assert abs(work - small["def_b"][0]) < 0.05
bent = run_hf(BORANE, borane_xyz([free_b[0], bound[2]])).e_tot
bend_part = KJ * (bent - mf_b.e_tot)
assert bend_part > 0.8 * small["def_b"][0]

# Zero-point energies; Hessian checked by gradients along two adduct modes
w_ab, modes = vibrations(mf_ab)
w_b, w_n = vibrations(mf_b)[0], vibrations(mf_n)[0]
stretch = int(np.argmax(np.abs(modes[14] - modes[2])))   # N z minus B z
dm_ab = mf_ab.make_rdm1()
for k in (0, stretch):
    shift = modes[:, k].reshape(-1, 3)
    size = 3.0
    g_plus = gradient(run_hf(ADDUCT, xyz_ab + size * shift, guess=dm_ab))
    g_minus = gradient(run_hf(ADDUCT, xyz_ab - size * shift, guess=dm_ab))
    curvature = np.sum((g_plus - g_minus) * shift) / (2 * size)
    # three per cent allows for quartic terms and SCF noise in the soft mode
    assert abs(curvature / w_ab[k] ** 2 - 1) < 0.03
zpe_ab, zpe_b, zpe_n = (KJ * np.sum(w) / 2 for w in (w_ab, w_b, w_n))
dzpe = zpe_ab - zpe_b - zpe_n
assert dzpe > 0
d0 = de - dzpe


def vib_heat(w, temp):
    return KJ * np.sum(w / np.expm1(w / (KB * temp)))


def thermal(temp):
    """Enthalpy of dissociation minus D0, kJ/mol, in the harmonic model,
    which also treats the adduct's internal rotation as a vibration."""
    return (4 * KJ * KB * temp + vib_heat(w_b, temp) + vib_heat(w_n, temp)
            - vib_heat(w_ab, temp))


def level_sum_enthalpy(mf, w, temp):
    """Same thermal enthalpy from explicit quantum levels of one molecule."""
    kt = KB * temp
    mass = mf.mol.atom_mass_list(isotope_avg=True) * AMU
    x = mf.mol.atom_coords()
    x = x - mass @ x / mass.sum()
    i_axis = mass @ (x[:, 0] ** 2 + x[:, 1] ** 2)
    i_side = mass @ (x[:, 1] ** 2 + x[:, 2] ** 2)
    j = np.arange(161)[:, None]
    k = np.arange(-160, 161)[None, :]
    level = j * (j + 1) / (2 * i_side) + k**2 * (1 / i_axis - 1 / i_side) / 2
    allowed = np.abs(k) <= j
    weight = np.where(allowed, (2 * j + 1) * np.exp(
        -np.where(allowed, level, 0) / kt), 0)
    total = np.sum(weight * level) / np.sum(weight)
    quanta = np.arange(200)
    for one in w:
        pop = np.exp(-quanta * one / kt)
        total += one * np.sum(quanta * pop) / np.sum(pop)
    return KJ * (total + 2.5 * kt)       # translation plus pressure-volume


T_ROOM, T_SOURCE = 298.15, 373.15
explicit = (level_sum_enthalpy(mf_b, w_b, T_SOURCE)
            + level_sum_enthalpy(mf_n, w_n, T_SOURCE)
            - level_sum_enthalpy(mf_ab, w_ab, T_SOURCE))
# classical rotation differs from the level sum by a fraction of a constant
assert abs(explicit - thermal(T_SOURCE)) < 0.15


def cp_surface(distance):
    """Counterpoise-corrected energy with rigid fragments, up to a constant."""
    xyz = adduct_xyz([distance, *bound[1:]])
    whole = run_hf(ADDUCT, xyz, guess=dm_ab)
    left = run_hf(BORANE + GHOST_N, xyz, eri=whole._eri)
    right = run_hf(GHOST_B + AMMONIA, xyz, eri=whole._eri)
    return whole.e_tot - left.e_tot - right.e_tot


h = 0.1
low, mid, high = cp_surface(bound[0] - h), e_int / KJ, cp_surface(bound[0] + h)
slope, curve = (high - low) / (2 * h), (high - 2 * mid + low) / h**2
assert curve > 0
cp_shift, cp_gain = -slope / curve * ANG, KJ * slope**2 / (2 * curve)
assert cp_gain < delta

mp2_de = large["De"][1]
mp2_d0 = mp2_de - dzpe
mistake = -e_int - d0
log_factor = mistake / (KJ * KB * T_SOURCE * np.log(10))


def show(label, number, unit, digits=2):
    print(f"{label}: {number:.{digits}f} {unit}")


print("H3N-BH3, HF/6-31G(d) unless stated; TZ(-f) = def2-TZVP without f")
show("B-N distance in adduct", bound[0] * ANG, "angstrom", 3)
show("B-H distance in adduct", bound[1] * ANG, "angstrom", 3)
show("B-H distance in free BH3", free_b[0] * ANG, "angstrom", 3)
show("N-B-H angle in adduct", np.degrees(bound[2]), "degree")
show("axis-B-H angle in free BH3", np.degrees(free_b[1]), "degree")
show("N-H distance in adduct", bound[3] * ANG, "angstrom", 3)
show("N-H distance in free NH3", free_n[0] * ANG, "angstrom", 3)
show("B-N-H angle in adduct", np.degrees(bound[4]), "degree")
show("axis-N-H angle in free NH3", np.degrees(free_n[1]), "degree")
show("Eint_CP", e_int, "kJ/mol")
show("superposition error delta", delta, "kJ/mol")
show("BH3 deformation energy", small["def_b"][0], "kJ/mol")
show("BH3 deformation from force integral", work, "kJ/mol")
show("BH3 bending alone at free bond length", bend_part, "kJ/mol")
show("NH3 deformation energy", small["def_n"][0], "kJ/mol")
show("total deformation energy", e_def, "kJ/mol")
show("De_CP", de, "kJ/mol")
show("rigid pull, uncorrected", pull_rigid, "kJ/mol")
show("relaxed pull, uncorrected", pull_relaxed, "kJ/mol")
show("ZPE adduct", zpe_ab, "kJ/mol")
show("ZPE BH3", zpe_b, "kJ/mol")
show("ZPE NH3", zpe_n, "kJ/mol")
show("dZPE", dzpe, "kJ/mol")
show("lowest adduct wavenumber", w_ab[0] * WAVENUMBER, "cm^-1", 0)
show("mode with most B-N motion", w_ab[stretch] * WAVENUMBER, "cm^-1", 0)
show("D0", d0, "kJ/mol")
show("-Eint_CP in eV", -e_int / EV, "eV", 3)
show("De_CP in eV", de / EV, "eV", 3)
show("D0 in eV", d0 / EV, "eV", 3)
for temp in (T_ROOM, T_SOURCE):
    show(f"thermal term at {temp} K", thermal(temp), "kJ/mol")
    show(f"dissociation enthalpy at {temp} K", d0 + thermal(temp), "kJ/mol")
show("thermal term from level sums at 373.15 K", explicit, "kJ/mol")
show("-Eint_CP minus D0", mistake, "kJ/mol")
show("log10 of error factor in K at 373.15 K", log_factor, "(no unit)", 1)
show("D0 change if frequencies fall by 10 percent", 0.1 * dzpe, "kJ/mol")
show("B-N shift on CP surface, rough three-point estimate", cp_shift, "angstrom", 4)
show("energy gain from that shift", cp_gain, "kJ/mol", 3)
for name, col in (("HF", 0), ("MP2", 1)):
    for key, word in (("int", "Eint_CP"), ("delta", "delta"),
                      ("def", "Edef"), ("De", "De_CP")):
        show(f"{name}/TZ(-f) {word}", large[key][col], "kJ/mol")
show("D0 from MP2 De_CP and HF dZPE", mp2_d0, "kJ/mol")
show("same D0 in eV", mp2_d0 / EV, "eV", 3)
show("MP2 minus HF De_CP, TZ(-f)", mp2_de - large["De"][0], "kJ/mol")
show("basis change in HF De_CP", large["De"][0] - de, "kJ/mol")
print("every check passed")
```

Output:

```
H3N-BH3, HF/6-31G(d) unless stated; TZ(-f) = def2-TZVP without f
B-N distance in adduct: 1.690 angstrom
B-H distance in adduct: 1.208 angstrom
B-H distance in free BH3: 1.188 angstrom
N-B-H angle in adduct: 104.30 degree
axis-B-H angle in free BH3: 90.00 degree
N-H distance in adduct: 1.004 angstrom
N-H distance in free NH3: 1.003 angstrom
B-N-H angle in adduct: 110.90 degree
axis-N-H angle in free NH3: 111.65 degree
Eint_CP: -144.60 kJ/mol
superposition error delta: 10.27 kJ/mol
BH3 deformation energy: 56.82 kJ/mol
BH3 deformation from force integral: 56.82 kJ/mol
BH3 bending alone at free bond length: 55.80 kJ/mol
NH3 deformation energy: 0.16 kJ/mol
total deformation energy: 56.98 kJ/mol
De_CP: 87.62 kJ/mol
rigid pull, uncorrected: 154.86 kJ/mol
relaxed pull, uncorrected: 97.88 kJ/mol
ZPE adduct: 194.87 kJ/mol
ZPE BH3: 72.75 kJ/mol
ZPE NH3: 97.07 kJ/mol
dZPE: 25.05 kJ/mol
lowest adduct wavenumber: 253 cm^-1
mode with most B-N motion: 604 cm^-1
D0: 62.56 kJ/mol
-Eint_CP in eV: 1.499 eV
De_CP in eV: 0.908 eV
D0 in eV: 0.648 eV
thermal term at 298.15 K: 7.52 kJ/mol
dissociation enthalpy at 298.15 K: 70.08 kJ/mol
thermal term at 373.15 K: 8.27 kJ/mol
dissociation enthalpy at 373.15 K: 70.83 kJ/mol
thermal term from level sums at 373.15 K: 8.23 kJ/mol
-Eint_CP minus D0: 82.04 kJ/mol
log10 of error factor in K at 373.15 K: 11.5 (no unit)
D0 change if frequencies fall by 10 percent: 2.51 kJ/mol
B-N shift on CP surface, rough three-point estimate: 0.0102 angstrom
energy gain from that shift: 0.056 kJ/mol
HF/TZ(-f) Eint_CP: -141.74 kJ/mol
HF/TZ(-f) delta: 3.39 kJ/mol
HF/TZ(-f) Edef: 56.39 kJ/mol
HF/TZ(-f) De_CP: 85.36 kJ/mol
MP2/TZ(-f) Eint_CP: -173.60 kJ/mol
MP2/TZ(-f) delta: 13.24 kJ/mol
MP2/TZ(-f) Edef: 52.28 kJ/mol
MP2/TZ(-f) De_CP: 121.33 kJ/mol
D0 from MP2 De_CP and HF dZPE: 96.27 kJ/mol
same D0 in eV: 0.998 eV
MP2 minus HF De_CP, TZ(-f): 35.97 kJ/mol
basis change in HF De_CP: -2.26 kJ/mol
every check passed
```
